# Why a neutral screening cloud does not cancel the direct electromigration force

**Question**

I am trying to understand the direct force in electromigration. An impurity ion of charge $Z$ in a metal gathers a screening cloud containing $Z$ electrons. The mean field $\mathbf E$ pulls the ion with force $Z\mathbf E$ and the cloud with force $-Z\mathbf E$. The ion and its cloud are neutral together, so I would conclude that the direct force vanishes and that only the electron wind can move the ion. Is that right? If not, where does the force on the cloud go?

**Answer**

The conclusion does not follow. Neutrality fixes the field's total force on ion plus cloud. The force on the ion also depends on how much of the cloud's momentum reaches the ion, and in a metal the cloud can hand momentum to its surroundings. For a weak ion, almost none of it goes to the ion.

**Counting powers of Z**

I use Hartree atomic units, with electron charge $-1$ and mass 1. The ion is a fixed, rigid, spherical charge distribution in jellium of electron density $\bar n$. Electrons tightly bound to the ion are counted in its charge $Z$. The field exerts the force $\mathbf F_0=-\mathbf E=F_0\hat{\mathbf z}$ on each electron.

Let $U(\mathbf r)$ be an electron's potential energy due to the ion. With the ion at $\mathbf R$ the interaction energy is $\int n(\mathbf r)U(\mathbf r-\mathbf R)\,d^3r$. Minus its derivative with respect to $\mathbf R$ is the electrons' force on the ion,

$$\mathbf F_e=\int (n-\bar n)\,\nabla U\,d^3r .$$

I have subtracted $\bar n$ because the uniform electrons and the positive background cancel. Both $n-\bar n$ and $U$ are at least of order $Z$, so $\mathbf F_e$ starts at order $Z^2$. The field's force on the ion is $Z\mathbf E$, of order $Z$. In this perturbative regime the first cannot cancel the second:

$$\mathbf F=Z\mathbf E+O(Z^2).$$

The cloud meanwhile feels $-Z\mathbf E$, also of order $Z$. To that order, all of this momentum must go somewhere other than the ion.

**Following the momentum: diffusive electrons**

Suppose first that the density varies slowly over a mean free path and that the background relaxes momentum with a uniform time $\tau$. To first order in the field, the steady momentum balance is

$$0=-\nabla P-n\nabla w+n\mathbf F_0-\mathbf j/\tau ,$$

where $P$ is the electron pressure, $\mathbf j$ the particle current and $w=U+U_H$, with $U_H$ the Hartree energy of $n-\bar n$. Since $dP=n\,d\mu$,

$$\mathbf j=-\tau n\nabla\left[\mu(n)+w-\mathbf F_0\cdot\mathbf r\right].$$

Without the field, $\mu(n_0)+U+U_{H0}$ is constant. With it, write the density as $n_0+F_0n_1$ and the Hartree energy as $U_{H0}+F_0\phi_1$, and define

$$\chi=\mu'(n_0)n_1+\phi_1 .$$

Then $\mathbf j=\tau n_0F_0(\hat{\mathbf z}-\nabla\chi)$, and $\nabla\cdot\mathbf j=0$ gives

$$\nabla\cdot(n_0\nabla\chi)=\partial_z n_0. \tag{1}$$

The equilibrium density $n_0$ is spherical and exerts no net force on the ion. The force comes from $n_1$. Differentiating the equilibrium condition gives $\nabla U=-\mu'\nabla n_0-\nabla U_{H0}$. The Coulomb interaction is symmetric, so $\int n_1\nabla U_{H0}=\int\phi_1\nabla n_0$. Hence

$$\mathbf F_e=F_0\int n_1\nabla U\,d^3r=-F_0\int\chi\nabla n_0\,d^3r .$$

By symmetry this lies along $\mathbf F_0$. Write $\mathbf F_e=K\mathbf F_0$. Inserting (1) and integrating by parts,

$$K=-\int\chi\,\partial_zn_0\,d^3r=\int n_0|\nabla\chi|^2d^3r\ge0. \tag{2}$$

The surface term vanishes because $\chi\to p\cos\theta/r^2$ far away. Since $\mathbf F_0=-\mathbf E$, the total force is $\mathbf F=(Z-K)\mathbf E$. The number $K$ is the part of the cloud's force that reaches the ion.

The dipole strength $p$ gives the rest. Write (1) as $\nabla\cdot[n_0(\nabla\chi-\hat{\mathbf z})]=0$ and integrate over a large ball of radius $R$ and volume $V$. Multiplying first by $\chi$ gives

$$K-\int n_0\partial_z\chi=\oint\chi\,\bar n(\partial_r\chi-\cos\theta)\,dS\to-\frac{4\pi}{3}\bar np .$$

Multiplying instead by $z$ gives

$$\int n_0(\partial_z\chi-1)=\oint z\,\bar n(\partial_r\chi-\cos\theta)\,dS=-\frac{8\pi}{3}\bar np-\bar nV .$$

Since $\int n_0=\bar nV+Z$, the second line says $\int n_0\partial_z\chi=Z-8\pi\bar np/3$. Substitution in the first gives

$$Z-K=4\pi\bar np. \tag{3}$$

This momentum goes to two places:

- The excess friction on the background scatterers, in units of $F_0$, is $\int[n_0(1-\partial_z\chi)-\bar n]=8\pi\bar np/3$.
- The positive background charge in the ball is pulled by $n_1$ with force $\bar n\int\nabla\phi_1=\bar n\oint\phi_1\hat{\mathbf r}\,dS$. Far from the ion $n_1$ is screened away, so $\phi_1=\chi$ there, and the force is $4\pi\bar np/3$ along $\hat{\mathbf z}$.

With the share $K$ given to the ion, these add up to $Z$. The two-to-one division is that of a ball.

**Can the cancellation ever be complete?**

Let $\delta=n_0-\bar n$. By parts, (2) also reads $K=\int\delta\,\partial_z\chi$. Therefore

$$K=2K-K=\int\left(2\delta\,\partial_z\chi-n_0|\nabla\chi|^2\right)d^3r\le\int\frac{\delta^2}{n_0}\,d^3r ,$$

where the last step completes the square at each point. Now take a positive ion whose charge density $\rho_{\rm ion}$ is nowhere negative. In Thomas–Fermi screening it has $\delta\ge0$ everywhere. A positive maximum of $w$ would need $\nabla^2w\le0$, but $w>0$ means $\delta<0$, and Poisson's equation $\nabla^2w=4\pi(\rho_{\rm ion}-\delta)$ then makes $\nabla^2w$ positive. With $\int\delta=Z$ and $1-\delta/n_0=\bar n/n_0$,

$$Z-K\ \ge\ \bar n\int\frac{\delta}{n_0}\,d^3r\ >\ 0. \tag{4}$$

In this model the force on such an ion is reduced by its cloud but never cancelled. For a negative ion, $K\ge0$ makes $Z-K$ more negative, so the force is enhanced.

Your argument does hold for a cloud bound to the ion in empty space. No current can cross such a cloud, so $\nabla\chi=\hat{\mathbf z}$ inside it. Equation (2) then gives $K=\int n_0=Z$, and the force is zero. What matters is whether the cloud can pass its momentum elsewhere, and neutrality is the same in both cases.

To see the passage between the two cases, I solved the nonlinear Thomas–Fermi equation and then (1) on a radial grid, for $Z=1$ and a Gaussian ion charge of standard width $s=0.08$ nm. The starting density is $8.1\times10^{22}\ \mathrm{cm^{-3}}$, that of the example below. There $K=0.07$ and $Z-K=0.93$, of which $0.62$ is friction and $0.31$ is force on the background charge. The lower bound (4) is $0.82$. Diluting the surrounding metal with the ion held fixed gives:

| density factor | $Z-K$ |
|---|---|
| $1$ | 0.93 |
| $10^{-2}$ | 0.40 |
| $10^{-4}$ | 0.071 |
| $10^{-6}$ | 0.0095 |
| $10^{-8}$ | 0.0011 |

The cloud contains one electron in every row. The dilute rows follow the zero-temperature Thomas–Fermi equations formally and do not describe real metals. Already at $10^{-2}$ exchange exceeds the kinetic stiffness, and from $10^{-4}$ down the Fermi energy is below $k_BT$ at room temperature.

**Where the wind comes in**

In metals the mean free path $\ell=v_F\tau$ usually exceeds the screening length, and the diffusive equations fail near the ion. For a weak ion the Boltzmann equation covers diffusive and ballistic electrons alike, provided that $k_F\ell\gg1$, with $k_F$ the Fermi wavenumber, and that the potential is smooth on the scale of the Fermi wavelength:

$$\mathbf v\cdot\nabla f+(\mathbf F_0-\nabla w)\cdot\partial_{\mathbf v}f=-(f-f_{\rm loc})/\tau .$$

Here $f_{\rm loc}$ is the equilibrium distribution with the local density, so collisions conserve particles. Let $f_0(\varepsilon)$ be the equilibrium distribution, $A=-df_0/d\varepsilon$, and $N=\int A$ the density of states, with integrals over momentum and spin. Then $\mu'=1/N$.

Without the ion, $f=f_0+\tau(\mathbf F_0\cdot\mathbf v)A$. Without the field, a Fourier component $w_q$ changes $f$ by $-w_qA$, so $\delta_q=-Nw_q$. Let $F_0f_1$ be the part of $f$ proportional to both ion and field. Collecting such terms and dividing by $F_0$,

$$i\mathbf q\cdot\mathbf v\,(f_1+\phi_1A)-w_q\,\partial_{v_z}A-i\tau w_q\,\mathbf q\cdot\partial_{\mathbf v}(v_zA)=-\frac{f_1-An_1/N}{\tau}.$$

Put $h=f_1+\phi_1A$. Then $\int h=N\chi$ and $f_1-An_1/N=h-A\chi$. Using $\partial_{\mathbf v}A=\mathbf vA'$, with $A'=dA/d\varepsilon$,

$$(1+i\tau\mathbf q\cdot\mathbf v)h=A\chi+\tau w_q\left[(1+i\tau\mathbf q\cdot\mathbf v)v_zA'+i\tau q_zA\right].$$

Divide by the bracket on the left and integrate. The $v_zA'$ term is odd in $\mathbf v$ and drops out. At low temperature $A$ sits on the Fermi surface, where the average of $1/(1+i\tau\mathbf q\cdot\mathbf v)$ is

$$L=\frac12\int_{-1}^{1}\frac{du}{1+iau}=\frac{\arctan a}{a},\qquad a=q\ell .$$

So $\chi(1-L)=i\tau^2w_qq_zL$, or

$$\chi_q=-\frac{iq_z\delta_q}{N}\,\frac{\tau^2L}{1-L}.$$

The weak-ion limit of (1) is $\bar n\nabla^2\chi=\partial_z\delta$, whose solution is $\chi_q=-iq_z\delta_q/(\bar nq^2)$. With $N=3\bar n/v_F^2$, the kinetic result is this one times

$$G(a)=\frac{a^2L}{3(1-L)} .$$

The reciprocity argument is unchanged, so $K=-\int\chi\,\partial_zn_0$. Averaging $q_z^2/q^2$ over directions gives $1/3$, and

$$K=\frac{1}{6\pi^2\bar n}\int_0^\infty q^2|\delta_q|^2\,G(q\ell)\,dq. \tag{5}$$

For $a\to0$, $G\to1$ and the diffusive result returns. For large $a$, $L=\pi/2a-1/a^2+\dots$ and $L/(1-L)=L+L^2+\dots$, so

$$G=\frac{\pi a}{6}+\frac13\left(\frac{\pi^2}{4}-1\right)+O(1/a). \tag{6}$$

The first term gives a force proportional to $\tau$, which is the electron wind. It agrees with scattering theory. The drifting distribution delivers momentum at the rate $\bar n\ell\sigma_{\rm tr}F_0$, and the Born transport cross-section is

$$\sigma_{\rm tr}=\frac{1}{4\pi k_F^4}\int_0^{2k_F}q^3|w_q|^2dq .$$

With $w_q=-\delta_q/N$, $N=k_F/\pi^2$ and $\bar n=k_F^3/3\pi^2$, this gives the first term of (6) inserted in (5), except that quantum scattering stops at $q=2k_F$.

The second term of (6) is independent of $\tau$. If "direct" means the $\tau$-independent part of $F/E$ at large $\tau$, this term is the cloud's correction to the direct valence, and it is of order $Z^2$. Its coefficient depends on the collision model: for elastic scattering with $\tau\propto v^{-\gamma}$ the same steps shift $G$ by $-\gamma/3$. The total force needs no such division.

**Numbers for a mercury-like liquid**

Liquid mercury is an isotropic metal with a short mean free path. Rough values are density $13.5\ \mathrm{g/cm^3}$, molar mass $200.6$ g/mol, two conduction electrons per atom and resistivity $\rho=95\ \mathrm{\mu\Omega\,cm}$. They give:

- electron density $2(13.5/200.6)N_A=8.1\times10^{22}\ \mathrm{cm^{-3}}$ ($N_A$ is Avogadro's number) and Fermi energy $6.8$ eV;
- in SI units, $\tau=m/(ne^2\rho)=0.46$ fs, hence $\ell=0.71$ nm;
- Thomas–Fermi screening length $1/k=0.056$ nm, with $k^2=4\pi N$;
- at $1000\ \mathrm{A/cm^2}$, a field $E=\rho j=0.095$ V/cm.

For the Gaussian ion, Poisson's equation and $\delta_q=-Nw_q$ give $\delta_q=Ze^{-q^2s^2/2}k^2/(q^2+k^2)$. Numerical integration of (5) for $Z=1$ gives

$$\frac FE=\underbrace{1-0.038}_{\text{direct}}\ \underbrace{-\,0.326}_{\text{wind}}\ \underbrace{-\,0.003}_{\text{rest}}=0.63 .$$

The direct force is $0.96\times0.095=0.091$ eV/cm along the field, the wind is $0.031$ eV/cm against it, and the total is $0.060$ eV/cm along it. With the same density and cloud but ten times the mean free path, the wind valence would be $-3.3$ and the direct valence still $0.96$. The total would then point against the field. A dominant wind is thus compatible with an almost unscreened direct force.

**How far to trust these numbers**

This is a model ion in jellium, and its width is not fitted to a particular solute. The largest correction I can size is exchange, which lowers the stiffness $\mu'$ by the fraction $1/(\pi k_F)=0.45$ and strengthens screening. Including it changes the direct valence to $0.95$, the wind to $-0.47$ and the total to $0.48$, about a quarter below $0.63$. Correlation is still missing.

The wind is computed to order $Z^2$, that is, in the Born approximation. At $Z=1$, exact phase shifts in a self-consistent quantum potential give a wind of $-0.31$ with Hartree screening and $-0.41$ with local-density exchange and correlation. Higher orders reduce the Born wind by 15 to 20%, so the estimate $-0.47$ above is somewhat too large. The other effects I can size shift the total less than exchange does. In the diffusive model, which has no wind, the full $K$ at $Z=1$ is $0.89$ of its order-$Z^2$ value. The ion is narrower than the Fermi wavelength, $0.47$ nm, so (5) is used here outside the strict range of the Boltzmann equation. As a partial measure of that error, at the root-mean-square $q$ of the direct correction the static quantum (Lindhard) density response is $0.93$ of the Thomas–Fermi one. For the wind the weaker quantum screening acts the other way and raises the Born value, cut at $2k_F$, from $0.32$ to $0.36$. Scattering beyond $2k_F$ makes up about 1% of the computed wind. The product $k_F\ell$ is about 10, and at 293 K, $k_BT$ is $0.4\%$ of the Fermi energy. In a capillary of radius $0.1$ mm with its wall held at fixed temperature and a thermal conductivity of about $8\ \mathrm{W/(m\,K)}$, Joule heating raises the axis by $0.03$ K.

The uniform friction is harder to defend. A constant mean free path ($\gamma=1$) in place of a constant $\tau$ already lowers the direct correction from $0.038$ to $0.012$. Real scatterers are atoms about $0.29$ nm apart, much farther than the screening length, and I have no estimate of that error. The ion's excluded volume and the motion of the liquid are also left out, so $0.060$ eV/cm is a model force on a fixed ion and not a predicted drift velocity. The order-$Z$ argument does not depend on these mercury values: in jellium, a weak ion feels $Z\mathbf E$ to first order although its cloud is complete.
